# Joyce-Dixon Fermi level from the inverted Fermi-Dirac series: a program that tests the result

```python
"""Joyce-Dixon reduced Fermi level, tested against Fermi-Dirac integrals.

Result under test, for small u = n/Nc:
    eta = ln(u) + u/sqrt(8) + A2*u**2 + A3*u**3 + ...
eta = (E_F - E_c)/kT, n = electron density, Nc = effective density of states.
F_half and F_minus are the normalized Fermi-Dirac integrals of order 1/2, -1/2.
Example: phosphorus-implanted silicon, rough typical parameters.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import expit

A1 = 1 / np.sqrt(8)
A2 = 3 / 16 - np.sqrt(3) / 9
A3 = 1 / 8 + 5 * np.sqrt(2) / 48 - np.sqrt(6) / 9

# Substitution x = t**2 makes both integrands smooth and even in t.
step = 0.02
t = np.arange(0, 12 + step / 2, step)
weight = np.full(t.size, step)
weight[0] = step / 2


def F_half(eta):
    return 4 / np.sqrt(np.pi) * np.sum(weight * t**2 * expit(eta - t**2))


def F_minus(eta):
    return 2 / np.sqrt(np.pi) * np.sum(weight * expit(eta - t**2))


def eta_exact(u):
    return brentq(lambda e: F_half(e) - u, -40, 40, xtol=1e-13)


def two_term(u):
    return np.log(u) + A1 * u


def three_term(u):
    return two_term(u) + A2 * u**2


def error_two(eta):
    return two_term(F_half(eta)) - eta


# Integrals against adaptive quadrature in the energy variable.
for e in (-2.0, 0.0, 3.0, 8.0):
    ref = quad(lambda x: np.sqrt(x) * expit(e - x), 0, e + 50,
               epsabs=1e-11, epsrel=1e-10, limit=300)[0]
    assert abs(F_half(e) / (2 / np.sqrt(np.pi) * ref) - 1) < 1e-7

# Fugacity series: converges for eta < 0, diverges for eta > 0.
def fugacity_sum(eta, terms):
    k = np.arange(1, terms + 1)
    return np.sum((-1.0)**(k + 1) * np.exp(k * eta) / k**1.5)


assert abs(fugacity_sum(-1.0, 60) - F_half(-1.0)) < 1e-12
assert abs(fugacity_sum(1.0, 20) - F_half(1.0)) > 1e3

# Expansion coefficients from high-precision quadrature at small density.
mp.mp.dps = 30
eta_small = mp.mpf(-5)
u_small = 4 / mp.sqrt(mp.pi) * mp.quad(
    lambda s: s**2 / (1 + mp.exp(s**2 - eta_small)), [0, 1, 2, 4, 6, 9, 12])
rest1 = (eta_small - mp.log(u_small)) / u_small
rest2 = (rest1 - 1 / mp.sqrt(8)) / u_small
A2_mp = mp.mpf(3) / 16 - mp.sqrt(3) / 9
rest3 = (rest2 - A2_mp) / u_small
assert abs(float(rest1) - A1) < 1e-4
assert abs(float(rest2) - A2) < 2e-6
assert abs(float(rest3) - A3) < 1e-7

# Sign and size of the two-term error over a wide range.
for e in np.linspace(-4, 10, 57):
    u = F_half(e)
    assert 0 < error_two(e) < -A2 * u**2
    if e <= 5:
        assert abs(three_term(u) - e) < error_two(e)

# Strongly degenerate limit.
eta_big = 30.0
u_big = F_half(eta_big)
assert abs((0.75 * np.sqrt(np.pi) * u_big)**(2 / 3) / eta_big - 1) < 2e-3
assert error_two(eta_big) > 1

# Einstein ratio u*d(eta)/du: finite difference, then its expansion.
for u in (0.1, 1.0, 4.0):
    d = 1e-4 * u
    slope = (eta_exact(u + d) - eta_exact(u - d)) / (2 * d)
    e = eta_exact(u)
    assert abs(u * slope - F_half(e) / F_minus(e)) < 1e-6
e = -3.0
u = F_half(e)
assert abs((u / F_minus(e) - 1 - A1 * u) / u**2 - 2 * A2) < 1e-4

# Silicon example; masses in units of the free-electron mass.
m_t, m_l, valleys, eps_r = 0.19, 0.98, 6, 11.7
alpha = 0.5                  # nonparabolicity, 1/eV
dose, depth_nm, fraction = 2e15, 100.0, 0.5
T = 300.0
m_valley = (m_t**2 * m_l)**(1 / 3)
m_dos = valleys**(2 / 3) * m_valley


def Nc_cm3(mass, temp):
    return 2 * (2 * np.pi * mass * sc.m_e * sc.k * temp
                / sc.h**2)**1.5 * 1e-6


kT = sc.k * T / sc.e         # eV
Nc = Nc_cm3(m_dos, T)
n = dose * fraction / (depth_nm * 1e-7)
u0 = n / Nc
eta0 = eta_exact(u0)

# Density from an explicit sum over k in the ellipsoidal valleys.
dk = 0.12
kx = np.arange(0, 6.8, dk)
kz = np.arange(0, 6.8 * np.sqrt(m_l / m_t), dk)
wx = np.ones(kx.size)
wz = np.ones(kz.size)
wx[0] = wz[0] = 0.5
energy = (kx[:, None, None]**2 + kx[None, :, None]**2
          + kz[None, None, :]**2 * m_t / m_l)
octant = np.einsum('i,j,k,ijk->', wx, wx, wz, expit(eta0 - energy))
k_unit = np.sqrt(2 * m_t * sc.m_e * sc.k * T) / sc.hbar
n_sum = 2 * valleys * 8 * octant * (dk * k_unit / (2 * np.pi))**3 * 1e-6
assert abs(n_sum / n - 1) < 1e-7

# Nonparabolic band E(1 + alpha*E) = hbar^2 k^2/2m, at fixed density.
beta = alpha * kT


def F_nonpar(eta):
    x = (np.sqrt(1 + 4 * beta * t**2) - 1) / (2 * beta)
    return 4 / np.sqrt(np.pi) * np.sum(weight * t**2 * expit(eta - x))


dos_ref = quad(lambda x: np.sqrt(x * (1 + beta * x)) * (1 + 2 * beta * x)
               * expit(eta0 - x), 0, 50, epsabs=1e-10, limit=300)[0]
assert abs(F_nonpar(eta0) / (2 / np.sqrt(np.pi) * dos_ref) - 1) < 1e-7
eta_np = brentq(lambda e: F_nonpar(e) - u0, -10, 20)
shift_np = (eta_np - eta0) * kT * 1e3

# Unscreened exchange at the band edge, isotropic valley mass.
coul = sc.e / (4 * np.pi * sc.epsilon_0 * eps_r) * 1e9      # eV nm
k_th = np.sqrt(2 * m_valley * sc.m_e * sc.k * T) / sc.hbar * 1e-9
occ = expit(eta0 - t**2)
int_f = np.sum(weight * occ)
exchange = -2 / np.pi * coul * k_th * int_f * 1e3           # meV
r = np.linspace(0, 40, 1601)
density_matrix_part = np.sin(np.outer(r, t)) @ (weight * t * occ)
assert abs(simpson(density_matrix_part, x=r) / int_f - 1) < 1e-5

# Random donor potential with Thomas-Fermi screening.
n_nm = n * 1e-21
dn_dmu = Nc * 1e-21 * F_minus(eta0) / kT                    # 1/(eV nm^3)
d = 1e-4
dn_fd = Nc * 1e-21 * (F_half(eta0 + d) - F_half(eta0 - d)) / (2 * d * kT)
assert abs(dn_fd / dn_dmu - 1) < 1e-6
lam = 1 / np.sqrt(4 * np.pi * coul * dn_dmu)                # nm
rms = coul * np.sqrt(2 * np.pi * n_nm * lam) * 1e3          # meV
q_int = quad(lambda q: q**2 / (q**2 + 1)**2, 0, np.inf)[0]
rms_q = np.sqrt(8 * n_nm * coul**2 * lam * q_int) * 1e3
assert abs(rms_q / rms - 1) < 1e-7

# Donor overlap.
bohr = sc.physical_constants['Bohr radius'][0] * 1e9
a_star = bohr * eps_r / m_valley
overlap = n_nm**(1 / 3) * a_star
assert overlap > 0.25

err_meV = error_two(eta0) * kT * 1e3
boltz_meV = (np.log(u0) - eta0) * kT * 1e3
assert err_meV < min(abs(shift_np), abs(exchange), rms)
assert err_meV < 0.1 * abs(boltz_meV)

# Anneal temperature, with the same masses and electron density.
T_hot, gap_hot, m_hole = 1300.0, 0.76, 1.1
kT_hot = sc.k * T_hot / sc.e
Nc_hot = Nc_cm3(m_dos, T_hot)
u_hot = n / Nc_hot
eta_hot = eta_exact(u_hot)
holes = Nc_cm3(m_hole, T_hot) * F_half(-gap_hot / kT_hot - eta_hot)
assert holes < 0.05 * n

print(f"A1 = {A1:.6f}, A2 = {A2:.6e}, A3 = {A3:.6e} (no unit)")
print(f"quadrature estimates at eta = {float(eta_small):.0f}:")
print(f"  A2: {float(rest2):.6e}, A3: {float(rest3):.6e}")
print(f"eta=1: F_half = {F_half(1.0):.5f}, "
      f"20-term fugacity sum = {fugacity_sum(1.0, 20):.3e}")
print("Errors, approximation minus numerical eta, in kT:")
print(" eta      u       Boltzmann  two-term  three-term  -A2*u^2")
for e in (-2., -1., 0., 1., 2., 3., 5., 10.):
    u = F_half(e)
    print(f"{e:4.0f} {u:9.5f} {np.log(u)-e:10.5f} {error_two(e):10.6f}"
          f" {three_term(u)-e:10.6f} {-A2*u*u:10.6f}")
for limit in (0.01, 0.05, 0.1):
    e = brentq(lambda s: error_two(s) - limit, -4, 10)
    print(f"two-term error {limit:.2f} kT at eta = {e:.3f}, "
          f"u = {F_half(e):.3f}")
print(f"eta=30: u = {u_big:.3f}, two-term error = "
      f"{error_two(eta_big):.2f} kT")
print(f"Silicon: m_t = {m_t}, m_l = {m_l}, m_valley = {m_valley:.4f}, "
      f"m_dos = {m_dos:.4f} m_e")
print(f"eps_r = {eps_r}, alpha = {alpha} 1/eV, T = {T:.0f} K, "
      f"kT = {kT*1e3:.3f} meV")
print(f"dose = {dose:.1e} cm^-2, box depth = {depth_nm:.0f} nm")
print(f"Nc = {Nc:.4e} cm^-3")
print("Fermi level above band edge, meV:")
print("active   n (cm^-3)    u      numerical  two-term  Boltzmann")
for f in (0.25, 0.5, 1.0):
    nf = dose * f / (depth_nm * 1e-7)
    uf = nf / Nc
    print(f"{f:5.2f}  {nf:.2e} {uf:8.4f} {eta_exact(uf)*kT*1e3:10.2f}"
          f" {two_term(uf)*kT*1e3:10.2f} {np.log(uf)*kT*1e3:10.2f}")
print(f"Main case: active fraction = {fraction}, n = {n:.2e} cm^-3")
print(f"eta numerical = {eta0:.5f}, two-term = {two_term(u0):.5f}")
print(f"ln u = {np.log(u0):.5f}, u/sqrt(8) = {A1*u0:.5f}")
print(f"errors: two-term {err_meV:.3f} meV, "
      f"Boltzmann {boltz_meV:.2f} meV")
print(f"k-space sum: n = {n_sum:.6e} cm^-3")
print(f"Einstein ratio qD/(mu kT): numerical {u0/F_minus(eta0):.4f}, "
      f"1+u/sqrt(8) = {1+A1*u0:.4f}")
print(f"nonparabolic shift of Fermi level = {shift_np:.2f} meV")
print(f"unscreened band-edge exchange = {exchange:.1f} meV")
print(f"screening length = {lam:.3f} nm, donor potential rms = "
      f"{rms:.1f} meV")
print(f"donor radius = {a_star:.3f} nm, n^(1/3)*a = {overlap:.3f}")
print(f"Anneal T = {T_hot:.0f} K: Nc = {Nc_hot:.3e} cm^-3, "
      f"u = {u_hot:.4f}")
print(f"  eta numerical = {eta_hot:.5f}, two-term = "
      f"{two_term(u_hot):.5f}, ln u = {np.log(u_hot):.5f}")
print(f"  rough gap = {gap_hot} eV, hole mass = {m_hole} m_e, "
      f"holes = {holes:.2e} cm^-3")
print("tests ok")
```

It prints:

```
A1 = 0.353553, A2 = -4.950090e-03, A3 = 1.483858e-04 (no unit)
quadrature estimates at eta = -5:
  A2: -4.949092e-03, A3: 1.483560e-04
eta=1: F_half = 1.57564, 20-term fugacity sum = -3.883e+06
Errors, approximation minus numerical eta, in kT:
 eta      u       Boltzmann  two-term  three-term  -A2*u^2
  -2   0.12930   -0.04563   0.000082  -0.000000   0.000083
  -1   0.32780   -0.11537   0.000527  -0.000005   0.000532
   0   0.76515   -0.26769   0.002833  -0.000065   0.002898
   1   1.57564   -0.54534   0.011735  -0.000554   0.012289
   2   2.82372   -0.96194   0.036392  -0.003077   0.039469
   3   4.48755   -1.49869   0.087894  -0.011791   0.099685
   5   8.84421   -2.82024   0.306663  -0.080533   0.387196
  10  24.08466   -6.81843   1.696787  -1.174615   2.871402
two-term error 0.01 kT at eta = 0.876, u = 1.452
two-term error 0.05 kT at eta = 2.332, u = 3.333
two-term error 0.10 kT at eta = 3.169, u = 4.807
eta=30: u = 123.777, two-term error = 18.58 kT
Silicon: m_t = 0.19, m_l = 0.98, m_valley = 0.3283, m_dos = 1.0840 m_e
eps_r = 11.7, alpha = 0.5 1/eV, T = 300 K, kT = 25.852 meV
dose = 2.0e+15 cm^-2, box depth = 100 nm
Nc = 2.8320e+19 cm^-3
Fermi level above band edge, meV:
active   n (cm^-3)    u      numerical  two-term  Boltzmann
 0.25  5.00e+19   1.7656      30.45      30.83      14.70
 0.50  1.00e+20   3.5311      63.45      64.89      32.62
 1.00  2.00e+20   7.0622     109.81     115.08      50.53
Main case: active fraction = 0.5, n = 1.00e+20 cm^-3
eta numerical = 2.45422, two-term = 2.51004
ln u = 1.26161, u/sqrt(8) = 1.24843
errors: two-term 1.443 meV, Boltzmann -30.83 meV
k-space sum: n = 1.000000e+20 cm^-3
Einstein ratio qD/(mu kT): numerical 2.1421, 1+u/sqrt(8) = 2.2484
nonparabolic shift of Fermi level = -3.99 meV
unscreened band-edge exchange = -54.0 meV
screening length = 0.598 nm, donor potential rms = 75.5 meV
donor radius = 1.886 nm, n^(1/3)*a = 0.875
Anneal T = 1300 K: Nc = 2.555e+20 cm^-3, u = 0.3915
  eta numerical = -0.80025, two-term = -0.79950, ln u = -0.93790
  rough gap = 0.76 eV, hole mass = 1.1 m_e, holes = 6.57e+17 cm^-3
tests ok
```
